# Relaxed Drude Oscillators Give Induction but No Dispersion: test program

```python
"""
Claim under test: two classical Drude oscillators relaxed to their energy
minimum show induction but no dispersion. Dispersion needs fluctuations:
  quantum ground state :  E = -(3/4) hbar*omega * alpha^2 / R^6
  classical, temp. T   :  F = -3 kT * alpha^2 / R^6
(leading order in alpha/R^3, atomic units, non-retarded dipole coupling).
alpha: polarizability, omega: oscillator frequency (hbar = 1), R: distance,
q: Drude charge, spring constant q^2/alpha, z: axis through both atoms.
Coupling of dipole components is s*muA*muB/R^3 with s = 1, 1, -2.
"""
import numpy as np
from scipy.optimize import minimize
from scipy.constants import physical_constants, N_A

ALPHA, OMEGA, R = 10.0, 0.5, 10.0
ION_CHARGE, ION_DISTANCE = 1.0, 10.0
STIFF_CHARGE = 30.0     # large q: small displacements, near the dipole limit
SIGNS = (1.0, 1.0, -2.0)
KB = physical_constants["kelvin-hartree relationship"][0]
KJMOL = physical_constants["Hartree energy"][0] * N_A / 1000.0


def coulomb_energy(disp, sep, q=STIFF_CHARGE, ion=0.0, ion_dist=ION_DISTANCE):
    """Springs plus all Coulomb terms between different atoms and the ion."""
    disp = np.reshape(disp, (2, 3))
    core = np.array([[0.0, 0.0, 0.0], [0.0, 0.0, sep]])
    mobile = core + disp
    ion_pos = np.array([0.0, 0.0, -ion_dist])

    def inv(a, b):
        return 1.0 / np.linalg.norm(a - b)

    energy = 0.5 * q**2 / ALPHA * np.sum(disp**2)
    energy += q**2 * (inv(core[0], core[1]) + inv(mobile[0], mobile[1])
                      - inv(core[0], mobile[1]) - inv(mobile[0], core[1]))
    for c, m in zip(core, mobile):
        energy += ion * q * (inv(c, ion_pos) - inv(m, ion_pos))
    return energy


def relax(sep, ion=0.0, ion_dist=ION_DISTANCE):
    start = np.array([0.10, -0.07, 0.05, -0.04, 0.08, 0.09])
    return minimize(coulomb_energy, start, method="BFGS",
                    args=(sep, STIFF_CHARGE, ion, ion_dist),
                    options={"gtol": 1e-6})


def quantum_pair(coupling, field_a=0.0, field_b=0.0, nb=12):
    """Levels, ground-state mean coupling energy and mean dipole of atom A,
    for one Cartesian direction, in a product basis of nb*nb states."""
    lower = np.diag(np.sqrt(np.arange(1.0, nb)), 1)
    dipole = np.sqrt(ALPHA * OMEGA / 2.0) * (lower + lower.T)
    one = np.eye(nb)
    h_site = OMEGA * np.diag(np.arange(nb) + 0.5)
    interaction = coupling * np.kron(dipole, dipole)
    dip_a, dip_b = np.kron(dipole, one), np.kron(one, dipole)
    h = np.kron(h_site, one) + np.kron(one, h_site) + interaction
    h = h - field_a * dip_a - field_b * dip_b
    levels, vectors = np.linalg.eigh(h)
    ground = vectors[:, 0]
    return levels, ground @ interaction @ ground, ground @ dip_a @ ground


def free_energy(levels, kt):
    return levels[0] - kt * np.log(np.sum(np.exp(-(levels - levels[0]) / kt)))


def classical_pair(kt, coupling, field_a=0.0, field_b=0.0):
    """Configurational free energy, mean potential and mean coupling energy
    for one Cartesian direction, by quadrature over both dipoles."""
    half = 12.0 * np.sqrt(ALPHA * kt)
    x = np.linspace(-half, half, 601)
    a, b = np.meshgrid(x, x, indexing="ij")
    inter = coupling * a * b
    v = (a**2 + b**2) / (2 * ALPHA) + inter - field_a * a - field_b * b
    w = np.exp(-v / kt)
    total = w.sum()
    f = -kt * np.log(total * (x[1] - x[0])**2)
    return f, (w * v).sum() / total, (w * inter).sum() / total


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Dipole coupling constants from the bare Coulomb energy
h = 0.01
coupling_numbers = []
for axis in range(3):
    mixed = 0.0
    for sa in (1, -1):
        for sb in (1, -1):
            d = np.zeros((2, 3))
            d[0, axis], d[1, axis] = sa * h, sb * h
            mixed += sa * sb * coulomb_energy(d, R)
    coupling_numbers.append(mixed / (4 * h**2) * R**3 / STIFF_CHARGE**2)
assert np.allclose(coupling_numbers, SIGNS, atol=1e-3)

# Stability limit of the undisplaced state
r_crit = (2 * ALPHA)**(1 / 3)
along = np.array([0, 0, h, 0, 0, h])
assert coulomb_energy(along, 1.02 * r_crit) > 0
assert coulomb_energy(along, 0.98 * r_crit) < 0

# Relaxed neutral pair: nothing left
neutral = relax(R)
assert abs(neutral.fun) < 1e-9
assert np.max(np.abs(neutral.x)) < 1e-5

# Relaxed with an ion: induction
field = ION_CHARGE / np.array([ION_DISTANCE, ION_DISTANCE + R])**2
quad = np.array([[1 / ALPHA, -2 / R**3], [-2 / R**3, 1 / ALPHA]])
dipoles = np.linalg.solve(quad, field)
e_induction = -0.5 * field @ dipoles
e_ind_uncoupled = -0.5 * ALPHA * field @ field
with_ion = relax(R, ION_CHARGE)
assert close(with_ion.fun, e_induction, 2e-3)
assert not close(with_ion.fun, e_ind_uncoupled, 5e-3)
single = [relax(1000.0, ION_CHARGE, dist).fun for dist in (10.0, 20.0)]
for value, dist in zip(single, (10.0, 20.0)):
    assert close(value, -ALPHA * ION_CHARGE**2 / (2 * dist**4), 2e-3)
ind_slope = np.log(single[1] / single[0]) / np.log(2)

# Quantum ground state
free_ground = quantum_pair(0.0)[0][0]


def zero_point_interaction(dist):
    return sum(quantum_pair(s / dist**3)[0][0] - free_ground for s in SIGNS)


e_disp = zero_point_interaction(R)
e_london = -0.75 * OMEGA * ALPHA**2 / R**6
assert close(e_disp, e_london, 1e-3)
disp_slope = np.log(zero_point_interaction(2 * R) / e_disp) / np.log(2)
assert abs(disp_slope + 6) < 0.01
ground_data = [quantum_pair(s / R**3) for s in SIGNS]
q_coupling = sum(g[1] for g in ground_data)
assert close(q_coupling, 2 * e_disp, 2e-3)
assert max(abs(g[2]) for g in ground_data) < 1e-9

# Classical thermal motion
f_class, pot_change, c_coupling = {}, {}, {}
for temp in (1.0, 300.0, 600.0):
    kt = KB * temp
    ref = classical_pair(kt, 0.0)
    runs = [classical_pair(kt, s / R**3) for s in SIGNS]
    f_class[temp] = sum(r[0] - ref[0] for r in runs)
    pot_change[temp] = sum(r[1] - ref[1] for r in runs)
    c_coupling[temp] = sum(r[2] for r in runs)
    assert close(f_class[temp], -3 * kt * ALPHA**2 / R**6, 1e-3)
    assert abs(pot_change[temp]) < 1e-6 * abs(f_class[temp])
    assert close(c_coupling[temp], 2 * f_class[temp], 2e-3)
kt300 = KB * 300.0


def classical_total(dist):
    return sum(classical_pair(kt300, s / dist**3)[0] for s in SIGNS)


step = 0.05
force_from_f = -(classical_total(R + step) - classical_total(R - step)) / (2 * step)
mean_force = 3 * c_coupling[300.0] / R      # coupling energy varies as R^-3
assert close(mean_force, force_from_f, 2e-3)

# For harmonic dipoles, a permanent field uniform over each atom adds induction
# and leaves the fluctuation part alone. The gradient of a real ion's field,
# left out here, also changes the stiffness and so the fluctuation part.
c_z = -2 / R**3
q_shift = quantum_pair(c_z, *field)[0][0] - quantum_pair(c_z)[0][0]
c_shift = classical_pair(kt300, c_z, *field)[0] - classical_pair(kt300, c_z)[0]
assert close(q_shift, e_induction, 1e-6)
assert close(c_shift, e_induction, 1e-6)

# Quantum oscillators at finite temperature
big = {s: quantum_pair(s / R**3, nb=28)[0] for s in (0.0, 1.0, -2.0)}


def quantum_thermal(kt):
    return sum(free_energy(big[s], kt) - free_energy(big[0.0], kt) for s in SIGNS)


thermal_rows = []
for ratio in (0.1, 0.25, 0.5, 1.0):
    kt = ratio * OMEGA
    y = OMEGA / (2 * kt)
    bracket = 1 / np.tanh(y) + y / np.sinh(y)**2
    numeric = quantum_thermal(kt) / e_london
    assert close(numeric, bracket, 2e-3)
    thermal_rows.append((ratio, numeric, bracket, 4 * ratio))
assert close(thermal_rows[-1][1], thermal_rows[-1][3], 5e-3)
f_quantum_300 = quantum_thermal(kt300)
assert close(f_quantum_300, e_disp, 1e-6)
t_cross = OMEGA / (4 * KB)

print(f"polarizability alpha = {ALPHA:.1f} bohr^3")
print(f"oscillator quantum hbar*omega = {OMEGA:.2f} hartree")
print(f"distance R = {R:.1f} bohr; alpha/R^3 = {ALPHA / R**3:.4f}")
print(f"stability limit (2 alpha)^(1/3) = {r_crit:.3f} bohr")
print("Coulomb coupling numbers s (x, y, z) =",
      " ".join(f"{c:.4f}" for c in coupling_numbers))
print(f"Drude charge in relaxation tests = {STIFF_CHARGE:.0f} e")
print(f"relaxed neutral pair: |energy| = {abs(neutral.fun):.1e} hartree")
print(f"ion charge = {ION_CHARGE:.0f} e, {ION_DISTANCE:.0f} bohr behind atom A")
print(f"ion field at A, B = {field[0]:.5f}, {field[1]:.5f} a.u.")
print(f"induced dipoles A, B = {dipoles[0]:.5f}, {dipoles[1]:.5f} e*bohr")
print(f"induction, atoms uncoupled = {e_ind_uncoupled:.5e} hartree")
print(f"induction, atoms coupled = {e_induction:.5e} hartree")
print(f"  same in kJ/mol = {e_induction * KJMOL:.4f}")
print(f"induction, full Coulomb relaxation = {with_ion.fun:.5e} hartree")
print(f"distance exponent, ion and one atom = {ind_slope:.3f}")
print(f"zero-point interaction, diagonalized = {e_disp:.5e} hartree")
print(f"zero-point interaction, leading formula = {e_london:.5e} hartree")
print(f"  diagonalized, in kJ/mol = {e_disp * KJMOL:.5f}")
print(f"C6 from leading formula = {-e_london * R**6:.2f} hartree*bohr^6")
print(f"distance exponent, zero-point = {disp_slope:.4f}")
print(f"ground-state mean coupling energy = {q_coupling:.5e} hartree")
print(f"kT at 300 K = {kt300:.5e} hartree")
for temp, value in f_class.items():
    print(f"classical free energy at {temp:.0f} K = {value:.4e} hartree")
print(f"  300 K value in kJ/mol = {f_class[300.0] * KJMOL:.3e}")
print(f"classical mean coupling, 300 K = {c_coupling[300.0]:.4e} hartree")
print(f"|change of mean potential|, 300 K = {abs(pot_change[300.0]):.1e} hartree")
print(f"mean force, 300 K = {mean_force:.4e} hartree/bohr")
print(f"-dF/dR, 300 K = {force_from_f:.4e} hartree/bohr")
print(f"classical 300 K / zero-point = {f_class[300.0] / e_disp:.5f}")
print(f"classical 1 K / zero-point = {f_class[1.0] / e_disp:.3e}")
print(f"quantum free energy at 300 K = {f_quantum_300:.5e} hartree")
print(f"field shift, quantum ground state = {q_shift:.5e} hartree")
print(f"field shift, classical 300 K = {c_shift:.5e} hartree")
print("interaction free energy / leading zero-point value:")
print("kT/(hbar*omega)  diagonalized  formula  classical law")
for row in thermal_rows:
    print(f"{row[0]:10.2f} {row[1]:14.4f} {row[2]:10.4f} {row[3]:10.4f}")
print(f"limiting laws cross at T = {t_cross:.0f} K")
wrong = -3 * (OMEGA / 2) * ALPHA**2 / R**6
print(f"classical law with kT = hbar*omega/2: {wrong:.4e} hartree")
print("all tests passed")
```

Output:

```
polarizability alpha = 10.0 bohr^3
oscillator quantum hbar*omega = 0.50 hartree
distance R = 10.0 bohr; alpha/R^3 = 0.0100
stability limit (2 alpha)^(1/3) = 2.714 bohr
Coulomb coupling numbers s (x, y, z) = 1.0000 1.0000 -2.0000
Drude charge in relaxation tests = 30 e
relaxed neutral pair: |energy| = 1.8e-14 hartree
ion charge = 1 e, 10 bohr behind atom A
ion field at A, B = 0.01000, 0.00250 a.u.
induced dipoles A, B = 0.10054, 0.02701 e*bohr
induction, atoms uncoupled = -5.31250e-04 hartree
induction, atoms coupled = -5.36465e-04 hartree
  same in kJ/mol = -1.4085
induction, full Coulomb relaxation = -5.36803e-04 hartree
distance exponent, ion and one atom = -4.001
zero-point interaction, diagonalized = -3.75035e-05 hartree
zero-point interaction, leading formula = -3.75000e-05 hartree
  diagonalized, in kJ/mol = -0.09847
C6 from leading formula = 37.50 hartree*bohr^6
distance exponent, zero-point = -6.0001
ground-state mean coupling energy = -7.50141e-05 hartree
kT at 300 K = 9.50043e-04 hartree
classical free energy at 1 K = -9.5019e-10 hartree
classical free energy at 300 K = -2.8506e-07 hartree
classical free energy at 600 K = -5.7011e-07 hartree
  300 K value in kJ/mol = -7.484e-04
classical mean coupling, 300 K = -5.7020e-07 hartree
|change of mean potential|, 300 K = 4.3e-19 hartree
mean force, 300 K = -1.7106e-07 hartree/bohr
-dF/dR, 300 K = -1.7110e-07 hartree/bohr
classical 300 K / zero-point = 0.00760
classical 1 K / zero-point = 2.534e-05
quantum free energy at 300 K = -3.75035e-05 hartree
field shift, quantum ground state = -5.36465e-04 hartree
field shift, classical 300 K = -5.36465e-04 hartree
interaction free energy / leading zero-point value:
kT/(hbar*omega)  diagonalized  formula  classical law
      0.10         1.0011     1.0010     0.4000
      0.25         1.1895     1.1894     1.0000
      0.50         2.0374     2.0371     2.0000
      1.00         4.0059     4.0053     4.0000
limiting laws cross at T = 39472 K
classical law with kT = hbar*omega/2: -7.5000e-05 hartree
all tests passed
```
